## Problem

Treat the beryllium ground state $1s^22s^2$ in exchange-only theory: nonrelativistic, spin-restricted, with a point nucleus. The real orbitals $\phi_1$ (1s) and $\phi_2$ (2s) are eigenfunctions of one local Hamiltonian,

$$h=-\tfrac12\nabla^2-\frac4r+v_H+v_x,\qquad h\phi_i=\varepsilon_i\phi_i ,$$

where $v_H$ is the Hartree potential and $v_x\to0$ at infinity. The exact exchange potential $v_x$ is the one that makes the Hartree–Fock energy of these orbitals stationary. Algebra is in atomic units; numbers are in eV and Å.

Write $n_i=2\phi_i^2$, $n=n_1+n_2$, and define the exchange operator and the Slater potential by

$$K\phi_i=-\sum_j\phi_jw_{ij},\quad w_{ij}(\mathbf r)=\int\frac{\phi_i\phi_j(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r',\quad v_S=\frac{\sum_i\phi_iK\phi_i}{\sum_i\phi_i^2}.$$

The exchange energy is $E_x=\sum_i\langle\phi_i|K|\phi_i\rangle$.

(a) Find the condition that determines $v_x$.
(b) Express $v_x-v_S$ through shell densities and a remainder.
(c) Reduce the problem to one radial equation.
(d) Find the limit of the difference far from the atom.
(e) Compute both potentials. How far is their difference a step function?

## Hints

1. Change the local potential by $\delta v$ and use first-order perturbation theory for the orbitals.
2. Multiply the equation for each orbital shift by its own orbital and add.
3. With two orbitals, a condition of the form $\phi_1\psi_1+\phi_2\psi_2=0$ can be solved identically.
4. Compare the exponential decay of the two orbitals.

## Solution

### (a) Stationarity

The Hartree–Fock energy is $2\sum_i\langle\phi_i|{-\frac12\nabla^2}-4/r|\phi_i\rangle+\frac12\int nv_H+E_x$. Under $\delta\phi_i$, the one-body term contributes two equal variations, each with prefactor 2. The Hartree term gives $\int v_H\delta n$ with $\delta n=4\sum_i\phi_i\delta\phi_i$. The exchange energy contains four equivalent orbital factors. Every term therefore has the prefactor 4:

$$\delta E=4\sum_i\langle\delta\phi_i|h-v_x+K|\phi_i\rangle=-4\sum_i\langle\delta\phi_i|v_x-K|\phi_i\rangle. \tag{1}$$

The $h$ term vanishes because $h\phi_i=\varepsilon_i\phi_i$ and normalization requires $\langle\delta\phi_i|\phi_i\rangle=0$.

Perturbation theory gives $\delta\phi_i=G_i\,\delta v\,\phi_i$, with $G_i=\sum_{a\ne i}|a\rangle\langle a|/(\varepsilon_i-\varepsilon_a)$. Define the orbital shift $\psi_i=G_i(v_x-K)\phi_i$. Then $\delta E=-4\int\delta v\sum_i\phi_i\psi_i$, and since $\delta v$ is arbitrary,

$$\phi_1\psi_1+\phi_2\psi_2=0. \tag{2}$$

Because $(h-\varepsilon_i)G_i=-(1-|i\rangle\langle i|)$, the shifts obey

$$(h-\varepsilon_i)\psi_i=-(v_x-K-\Delta_i)\phi_i,\quad \Delta_i=\langle\phi_i|v_x-K|\phi_i\rangle,\quad \langle\phi_i|\psi_i\rangle=0. \tag{3}$$

### (b) The difference

Multiply (3) by $\phi_i$, sum, and divide by $\sum_i\phi_i^2=n/2$:

$$v_x=v_S+\sum_i\Delta_i\frac{n_i}{n}-\frac2n\sum_i\phi_i(h-\varepsilon_i)\psi_i .$$

Subtracting $\psi_i(h-\varepsilon_i)\phi_i=0$ cancels the potentials and leaves

$$\phi_i(h-\varepsilon_i)\psi_i=-\tfrac12\nabla\cdot(\phi_i\nabla\psi_i-\psi_i\nabla\phi_i).$$

The gradient of (2) gives $\sum_i\phi_i\nabla\psi_i=-\sum_i\psi_i\nabla\phi_i$, so the sum over $i$ is $+\nabla\cdot\sum_i\psi_i\nabla\phi_i$. Hence

$$v_x-v_S=\sum_i\Delta_i\frac{n_i}{n}-\frac2n\nabla\cdot\sum_i\psi_i\nabla\phi_i. \tag{4}$$

The first term interpolates between the constants $\Delta_1$ and $\Delta_2$ according to which shell dominates the density. The second has no reason to vanish, so a pure step is not expected.

With a single doubly occupied orbital, (2) would force $\psi_1=0$. The difference would then be a constant, which the gauge sets to zero. The step needs a second shell.

### (c) One radial equation

The 1s orbital has no node, so $\eta=-\psi_2/\phi_1$ is well defined. Condition (2) then gives

$$\psi_1=\phi_2\eta,\qquad\psi_2=-\phi_1\eta .$$

Take $\phi_2$ times (3) for $i=1$ minus $\phi_1$ times (3) for $i=2$. The local potential $v_x$ drops out on the right. On the left, the product rule gives

$$\phi_2(h-\varepsilon_1)(\phi_2\eta)=(\varepsilon_2-\varepsilon_1)\phi_2^2\eta-\tfrac12\nabla\cdot(\phi_2^2\nabla\eta),$$

and the same identity holds with the labels 1 and 2 exchanged. With $\omega=\varepsilon_2-\varepsilon_1$,

$$-\tfrac12\nabla\cdot[(\phi_1^2+\phi_2^2)\nabla\eta]+\omega(\phi_2^2-\phi_1^2)\eta=\phi_2K\phi_1-\phi_1K\phi_2+(\Delta_1-\Delta_2)\phi_1\phi_2. \tag{5}$$

Now set $\phi_i=P_i/(\sqrt{4\pi}\,r)$. The angular average of $1/|\mathbf r-\mathbf r'|$ is the inverse of the larger radius, so

$$w_{ij}(r)=\frac1r\int_0^rP_iP_j\,dr'+\int_r^\infty\frac{P_iP_j}{r'}dr',$$

$$v_S=-\frac{P_1^2w_{11}+2P_1P_2w_{12}+P_2^2w_{22}}{M},\qquad M=P_1^2+P_2^2 .$$

Multiplying (5) by $4\pi r^2$ and inserting $K$ gives

$$-\tfrac12(M\eta')'+\omega(P_2^2-P_1^2)\eta=P_1P_2(w_{22}-w_{11})+(P_1^2-P_2^2)w_{12}+(\Delta_1-\Delta_2)P_1P_2. \tag{6}$$

Both orthogonality conditions in (3) reduce to $\int P_1P_2\eta\,dr=0$, which fixes $\Delta_1-\Delta_2$.

In (4), $\sum_i\psi_i\nabla\phi_i=\eta(\phi_2\nabla\phi_1-\phi_1\nabla\phi_2)$. The derivatives of $1/r$ cancel in this combination, so the remainder in (4) becomes

$$C(r)=-\frac1M\frac{d}{dr}\left[\eta(P_2P_1'-P_1P_2')\right]. \tag{7}$$

### (d) The outer limit

Up to powers of $r$, $\phi_i\sim e^{-\kappa_ir}$ with $\kappa_i=\sqrt{-2\varepsilon_i}$ and $\kappa_1>\kappa_2$. Far out $M\approx P_2^2$, and the homogeneous form of (6) is, to leading order,

$$\eta''-2\kappa_2\eta'-2\omega\eta=0 .$$

Inserting $\eta=e^{sr}$ and $2\omega=\kappa_1^2-\kappa_2^2$ gives $s=\kappa_2\pm\kappa_1$. The upper sign would make $\psi_1=\phi_2\eta$ grow as $e^{\kappa_1r}$, so it is excluded.

The source in (6), divided by $P_2^2$, decays like $\phi_1/\phi_2$. The $w_{12}$ term is smaller still: the orbitals are orthogonal, so $w_{12}$ has no $1/r$ tail and falls as $e^{-(\kappa_1+\kappa_2)r}$. Thus $\eta\sim\phi_1/\phi_2$ up to powers of $r$, and (7) gives $C\sim(\phi_1/\phi_2)^2\to0$.

Since $v_S\to-w_{22}\to-1/r$, equation (4) yields $v_x\to-1/r+\Delta_2$. The gauge $v_x\to0$ therefore requires $\Delta_2=0$, and

$$v_x-v_S=\frac{\Delta_1}{1+\phi_2^2/\phi_1^2}+C(r). \tag{8}$$

The first term equals $\Delta_1$ at the 2s node and $\Delta_1/2$ where the shell densities are equal. Outside, it vanishes as $e^{-2(\kappa_1-\kappa_2)r}$.

### (e) Numbers for beryllium

Starting from trial orbitals, compute $w_{ij}$ and $v_S$, solve (6) with $\Delta_2=0$ for $\eta$ and $\Delta_1$, build $v_x$ from (8), and solve for new orbitals. Repeat until nothing changes. The result is

$$\Delta_1=16.50\ \text{eV}\quad(0.6064\ \text{hartree}).$$

This constant has a direct meaning. If $F$ is the Fock operator built from the same orbitals, then $h-F=v_x-K$, so $\Delta_1=\varepsilon_1-\langle\phi_1|F|\phi_1\rangle$. It is the amount by which the local potential raises the 1s level. The separately converged Hartree–Fock level lies at $-128.7825$ eV and the local one at $-112.2660$ eV, a difference of 16.52 eV; the small mismatch with $\Delta_1$ reflects the slightly different orbitals. The 2s levels, $-8.416$ and $-8.414$ eV, nearly coincide, in accord with $\Delta_2=0$.

Selected radii, with potentials in eV:

| $r$ (Å) | $v_S$ | $v_x$ | $v_x-v_S$ | $\Delta_1n_1/n$ |
|---:|---:|---:|---:|---:|
| 0.02 | −100.24 | −83.94 | 16.31 | 15.92 |
| 0.10 | −83.54 | −67.29 | 16.25 | 15.98 |
| 0.25 | −52.66 | −36.69 | 15.98 | 16.38 |
| 0.40 | −33.82 | −17.66 | 16.16 | 15.78 |
| 0.50 | −23.07 | −9.34 | 13.73 | 11.47 |
| 0.60 | −15.56 | −9.88 | 5.67 | 5.18 |
| 0.80 | −11.80 | −11.87 | −0.07 | 0.56 |
| 1.00 | −10.88 | −10.99 | −0.11 | 0.07 |
| 1.50 | −8.77 | −8.78 | −0.00 | 0.00 |

As an example of (8), at 0.50 Å the density fraction is $n_1/n=0.695$. The step term is $16.50\times0.695=11.47$ eV, and the computed difference is 13.73 eV; with one more digit, $C=13.726-11.474=2.25$ eV. Then $v_x=-23.07+13.73=-9.34$ eV.

**Inner shelf.** Between 0.02 and 0.25 Å the difference stays within 15.98–16.31 eV. This spread is 2% of $\Delta_1$, while $v_S$ itself changes by 47.6 eV. The step term alone starts below $\Delta_1$, because the 2s orbital supplies about 3.5% of the density at 0.02 Å, and it rises towards the 2s node at 0.31 Å. The remainder $C$ changes from positive to negative over this range and more than offsets that rise.

**Outer shelf.** From 1.2 to 4.0 Å the magnitude of the difference is at most 0.03 eV.

**The rise between them.** The fraction $n_1/n$ falls from 0.9 to 0.1 over 0.27 Å, a width comparable with the radius of the inner shelf. The densities are equal at 0.549 Å, whereas the difference reaches $\Delta_1/2$ at 0.568 Å; $C$ moves the midpoint of the edge slightly outward. It also makes the edge of the difference steeper than that of $n_1/n$: $C$ is positive at 0.50 and 0.60 Å but negative at 0.70 Å, where the difference is 1.00 eV and the step term 1.75 eV.

Just outside the edge the difference is weakly negative. Equation (8) permits this: $C$ has the same exponential decay as the step term, possibly with extra powers of $r$, and can outweigh it.

The step also produces the hump in $v_x$ between the shells. From 0.50 to 0.80 Å, $v_S$ rises by 11.27 eV but the difference drops by 13.79 eV (from $13.726$ to $-0.066$ eV), so $v_x$ falls by 2.52 eV although $v_S$ increases.

The answer to (e) is therefore a rounded step: two nearly flat shelves, at about $\Delta_1$ and zero, joined by an edge of finite width. The numerical check tests the shelves, the decomposition (4) and equation (5), the latter two with shifts from an explicit sum over states.

## Variation 1: drop the remainder

*What happens if $C$ is neglected?*

This gives the Krieger–Li–Iafrate potential, $v=v_S+\Delta_1n_1/n$. Requiring $\Delta_1=\langle\phi_1|v-K|\phi_1\rangle$ yields

$$\Delta_1\left(1-\langle\phi_1|n_1/n|\phi_1\rangle\right)=\langle\phi_1|v_S-K|\phi_1\rangle .$$

The choice $\Delta_2=0$ remains consistent. Since $\int nv_S=2\sum_i\langle\phi_i|K|\phi_i\rangle$ and $\int n_1=2$, one finds $\sum_i\langle\phi_i|v-K|\phi_i\rangle=\Delta_1$, which leaves nothing for the 2s orbital.

The self-consistent constant is 15.29 eV, 7% below the full value. The total energy hardly notices: it lies 0.020 eV above Hartree–Fock, against 0.016 eV for the full potential. The energy is thus a weak test of the shape of $v_x$.

## Variation 2: a test sensitive to the shape

*Show that the exact exchange potential obeys $E_x=-\int n\,\mathbf r\cdot\nabla v_x\,d^3r$.*

The scaled orbitals $\lambda^{3/2}\phi_i(\lambda\mathbf r)$ belong to the local potential $\lambda^2v_s(\lambda\mathbf r)$, where $v_s=-4/r+v_H+v_x$. Scaling is therefore an allowed variation, and (1) must vanish for $\delta\phi_i=(\frac32+\mathbf r\cdot\nabla)\phi_i$:

$$4\sum_i\langle\delta\phi_i|v_x|\phi_i\rangle=4\sum_i\langle\delta\phi_i|K|\phi_i\rangle .$$

The right side is $dE_x/d\lambda$ at $\lambda=1$. It equals $E_x$, because $E_x$ scales as an inverse length. The left side is $\int v_x\delta n$ with $\delta n=3n+\mathbf r\cdot\nabla n=\nabla\cdot(\mathbf rn)$, and integration by parts gives the stated result.

For the full potential, with $E_x=-72.54$ eV, the two sides agree to the printed 0.00001 eV. For the Krieger–Li–Iafrate potential they differ by 0.58 eV. That potential does not satisfy (2), so the argument does not apply to it.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
Beryllium, exchange-only; energies in eV, lengths in angstrom
Total energy, Hartree-Fock: -396.5522 eV = -14.573023 hartree
Gaussian check minus grid energy: 0.000088 eV
Full local potential, energy above HF: 0.01607 eV
KLI potential, energy above HF: 0.02016 eV
Exchange energy, full potential: -72.5394 eV
HF levels 1s, 2s: -128.7825, -8.4157 eV
Full-potential levels 1s, 2s: -112.2660, -8.4145 eV
Step constant Delta_1, full: 16.5010 eV = 0.60640 hartree
Step constant Delta_1, KLI: 15.2926 eV
Radius of 2s node: 0.3115 angstrom
Radius of equal 1s and 2s densities: 0.5486 angstrom
Radius where difference = Delta_1/2: 0.5684 angstrom
Radii where n_1/n = 0.9, 0.1: 0.4333, 0.7051 angstrom
Width of n_1/n from 0.9 to 0.1: 0.2718 angstrom
Inner shelf 0.02-0.25 angstrom, min: 15.975 eV
Inner shelf 0.02-0.25 angstrom, max: 16.305 eV
Outer shelf 1.2-4.0 angstrom, max abs: 0.0277 eV
Largest orbital-shift term, 0.05-2.1 angstrom: 2.245 eV
Largest decomposition error, same range: 6.20e-07 eV
Largest |sum P_i*shift_i|: 6.75e-16 (atomic units)
Relative error of the eta equation: 1.49e-06 (no unit)
Change of v_x with the other grid: 2.64e-04 eV
Slater potential, quadrature error: 5.76e-09 eV
Virial error, full and KLI: -0.00000, -0.57692 eV
Energy slope, full and KLI: 7.03e-07, 3.27e-03 (no unit)
r*v_x at 5 angstrom: -0.99998 (atomic units)
Columns: r (angstrom); then in eV: v_S, v_x, v_x-v_S,
         Delta_1*n_1/n, KLI difference; last n_1/n (no unit)
 0.02  -100.244   -83.939   16.305   15.918   14.738   0.9647
 0.05   -95.233   -78.937   16.296   15.930   14.750   0.9654
 0.10   -83.541   -67.287   16.254   15.980   14.798   0.9684
 0.15   -71.667   -55.491   16.175   16.074   14.888   0.9741
 0.20   -61.284   -45.213   16.071   16.213   15.021   0.9825
 0.25   -52.661   -36.686   15.975   16.376   15.176   0.9924
 0.30   -45.530   -29.584   15.946   16.495   15.288   0.9996
 0.40   -33.821   -17.658   16.163   15.777   14.586   0.9561
 0.50   -23.070    -9.344   13.726   11.474   10.531   0.6954
 0.60   -15.555    -9.881    5.674    5.180    4.739   0.3139
 0.70   -12.726   -11.725    1.001    1.748    1.600   0.1059
 0.80   -11.799   -11.865   -0.066    0.562    0.513   0.0341
 1.00   -10.883   -10.989   -0.105    0.065    0.059   0.0039
 1.20   -10.033   -10.060   -0.028    0.009    0.008   0.0005
 1.50    -8.773    -8.775   -0.003    0.000    0.000   0.0000
 2.00    -7.003    -7.003   -0.000    0.000    0.000   0.0000
 3.00    -4.789    -4.789   -0.000   -0.000   -0.000  -0.0000
no test failed
```
